# When Gate-Dependent Contact Resistance Inflates Extracted Transistor Mobility

## Definitions and conventions

Consider an n-channel thin-film transistor of channel length $L$ and width $W$, with gate capacitance per area $C$ and constant true mobility $\mu$. The overdrive $u=V_g-V_t>0$ is the gate voltage above a known, fixed threshold. At channel potential $V$ the mobile sheet charge has magnitude $C(u-V)$. With ideal contacts, integrating the drift current along the channel gives

$$I=\frac{W\mu C}{L}\left(uV_d-\frac{V_d^2}{2}\right)\simeq\frac{V_d}{R_{ch}},\qquad R_{ch}=\frac{L}{W\mu Cu},$$

for drain voltage $V_d\ll u$. The source and drain contacts add a total series resistance $R_c(u)\ge 0$. It is ohmic provided that the voltage across each contact barrier is small compared with $k_BT/q$, where $q$ is the elementary charge. Then

$$I=\frac{V_d}{R_{ch}+R_c}.$$

The transconductance is $g_m=dI/dV_g$ at fixed $V_d$, and a prime denotes $d/du$. Two mobilities can be extracted:

$$\mu_{app}=\frac{L\,g_m}{WCV_d},\qquad \mu_I=\frac{L\,I}{WCV_d\,u}.$$

With $R_c=0$ both equal $\mu$. Resistances are quoted multiplied by width, in Ω cm.

## A counter-example

The claim to be refuted is that contact resistance can only lower $\mu_{app}$. Take $\mu=10$ cm²/Vs, $L=5$ µm, $T=300$ K and an HfO₂ gate insulator 40 nm thick with relative permittivity 18, so that $C=0.3984$ µF/cm². Let

$$R_cW=4000\,e^{-u/V_0}+5\ \ \Omega\,\text{cm},\qquad V_0=0.4\ \text{V}.$$

The first term models an injection barrier lowered by the gate, the second a fixed access resistance.

At $u=2$ V the channel contributes $R_{ch}W=62.74$ Ω cm. The contacts contribute $4000e^{-5}+5=26.95+5=31.95$ Ω cm, so the total is 94.69 Ω cm. Since $R_{ch}\propto1/u$, the two rates of fall are

$$-R_{ch}'W=\frac{62.74}{2}=31.37,\qquad -R_c'W=\frac{26.95}{0.4}=67.4\quad \Omega\,\text{cm/V}.$$

Differentiating $I=V_d/(R_{ch}+R_c)$ gives $g_m=V_d(-R_{ch}'-R_c')/(R_{ch}+R_c)^2$. With $L/C=1255$ cm³/F,

$$\mu_{app}=1255\times\frac{31.37+67.4}{94.69^2}=13.8\ \text{cm}^2/\text{Vs}.$$

The extracted mobility is 38% above the true one, although the contacts reduce the current at every gate voltage. The current-based value is indeed low: $\mu_I=10\times62.74/94.69=6.63$ cm²/Vs.

The cause can be isolated by holding $R_c$ at its 2 V value while the gate modulates the channel alone. The term 67.4 then disappears and $\mu_{app}$ drops to 4.4 cm²/Vs. The series resistance itself lowers the transconductance; its modulation by the gate raises it, here by more.

## The general statement and its proof

Define

$$r=\frac{R_c}{R_{ch}},\qquad s=-\frac{d\ln R_c}{d\ln u}=-\frac{uR_c'}{R_c}.$$

**In the linear regime, with constant $\mu$ and $C$,**

$$\frac{\mu_{app}}{\mu}=\frac{1+rs}{(1+r)^2},$$

**and for $r>0$ this exceeds 1 if and only if $s>2+r$.**

For the proof, use $-R_{ch}'=R_{ch}/u$ and $-R_c'=sR_c/u=srR_{ch}/u$ in the transconductance:

$$g_m=V_d\,\frac{(R_{ch}/u)(1+rs)}{R_{ch}^2(1+r)^2}=\frac{V_d}{uR_{ch}}\,\frac{1+rs}{(1+r)^2}.$$

Because $1/(uR_{ch})=W\mu C/L$, multiplying by $L/(WCV_d)$ gives the formula. The ratio exceeds 1 when

$$1+rs>1+2r+r^2\quad\Longleftrightarrow\quad r(s-2-r)>0,$$

which for $r>0$ is the stated criterion.

A falling contact resistance is therefore not sufficient: it must fall locally faster than $u^{-2}$, and faster still when $r$ is appreciable. For small $r$, expansion gives $\mu_{app}/\mu=1+(s-2)r+O(r^2)$. The 2 is the loss from the squared total resistance, and $s$ is the gain from modulation. For large $r$ at fixed $s$, the ratio tends to $s/r$ and the apparent mobility is small again.

There is also a ceiling at given $s>2$. Differentiating with respect to $r$,

$$\frac{d}{dr}\frac{1+rs}{(1+r)^2}=\frac{s(1+r)-2(1+rs)}{(1+r)^3}=\frac{s-2-rs}{(1+r)^3},$$

which changes from positive to negative at $r_*=(s-2)/s$. There $1+r_*s=s-1$ and $1+r_*=2(s-1)/s$, so

$$\frac{\mu_{app}}{\mu}\le\frac{s^2}{4(s-1)}.$$

## Reading the example across gate voltage

In the example $s=(u/V_0)$ times the gated fraction of $R_c$. It first rises with $u$, then collapses when the fixed 5 Ω cm dominates. Mobilities are in cm²/Vs:

| $u$ (V) | $r$ | $s$ | $\mu_{app}$ | $\mu_I$ |
|---|---|---|---|---|
| 1.0 | 2.656 | 2.463 | 5.64 | 2.73 |
| 1.5 | 1.184 | 3.561 | 10.93 | 4.58 |
| 2.0 | 0.509 | 4.218 | 13.82 | 6.63 |
| 3.0 | 0.172 | 2.301 | 10.16 | 8.53 |
| 5.0 | 0.200 | 0.037 | 7.00 | 8.33 |

At 1 V, $s$ exceeds 2 but not $2+r=4.656$, so the mobility is underestimated. Overestimation occurs from 1.41 to 3.04 V. The peak, at 2.05 V, has $r=0.473$ and $s=4.234$; its ratio of 1.384 lies just below the ceiling of 1.386 for that $s$. At 5 V the contact is nearly constant and the familiar underestimate returns.

The formula was also tested against a numerical solution of the channel in series with two opposed barrier contacts and the access resistance. For $L=1$, 5 and 20 µm, seven overdrives from 0.6 to 5 V and $V_d=0.1$ mV, the mobility ratios agreed within 0.001.

## What the current still guarantees

From the series current,

$$\frac{\mu_I}{\mu}=\frac{R_{ch}}{R_{ch}+R_c}=\frac1{1+r}\le1.$$

Thus $\mu_I$, evaluated with the true threshold, cannot be inflated in this model. Since $I(0)=0$, integrating $g_m=dI/du$ yields

$$\frac1u\int_0^u\mu_{app}(v)\,dv=\frac{L\,I(u)}{WCV_d\,u}=\mu_I(u)\le\mu.$$

If the model holds down to threshold, an interval of overestimation must be compensated by underestimation at lower overdrive. A steep contact delays the current and then lets it rise faster than in the ideal device over a limited voltage range.

The delay also falsifies the threshold. A tangent to $I(u)$ meets the voltage axis at $\delta=u-I/g_m$, measured from the true threshold. The expressions above give $I/g_m=u(1+r)/(1+rs)$, hence

$$\delta=u\,\frac{(1+rs)-(1+r)}{1+rs}=u\,\frac{r(s-1)}{1+rs}.$$

At the peak, $\delta=2.046\times0.473\times3.234/3.003=1.04$ V. Using this false threshold in the current-based formula replaces $u$ by $u-\delta=I/g_m$, which turns $\mu_I$ into $\mu_{app}$. Agreement between the two methods at the tangent point is then an identity, not a confirmation.

## A second case: current crowding alone

Let a contact of length $d$ have constant specific resistivity $\rho_c$, above a semiconductor sheet of resistance $R_{sh}=1/(\mu Cu)$. Let $V(y)$ be the sheet potential relative to the metal and $J(y)$ the sheet current per width, with $y$ measured from the channel edge. With primes here denoting $d/dy$, Ohm's law and current conservation give

$$V'(y)=-R_{sh}J,\quad J'(y)=-\frac{V}{\rho_c}\quad\Rightarrow\quad V''(y)=\frac{R_{sh}}{\rho_c}V.$$

No current leaves the far end, so $V\propto\cosh[(d-y)\sqrt{R_{sh}/\rho_c}]$. Dividing $V(0)$ by $J(0)$ and doubling for two contacts,

$$R_cW=2\sqrt{\rho_cR_{sh}}\coth x=\frac{2\rho_c}{d}\,x\coth x,\qquad x=d\sqrt{\frac{R_{sh}}{\rho_c}}.$$

Here $x\propto u^{-1/2}$, so

$$s=\frac12\frac{d\ln(x\coth x)}{d\ln x}=\frac12\left(1-\frac{2x}{\sinh2x}\right)<\frac12.$$

Crowding makes $R_c$ fall with gate voltage, but too slowly to inflate the mobility. Within this contact model, inflation requires that the contact resistivity itself be strongly gated.

## Channel length and a remedy

With the contacts held fixed, the peak ratio is 1.137, 1.384, 1.244 and 1.080 for $L=1$, 5, 20 and 100 µm. That any overestimate vanishes for long channels follows from

$$\frac{\mu_{app}}{\mu}-1\le rs=\frac{\mu C u^2(-R_c'W)}{L}.$$

In the example $u^2e^{-u/V_0}$ is bounded, so the excess vanishes at least as fast as $1/L$.

At 1 µm the fixed access resistance limits the effect. At $u=2.5$ V, $R_{ch}W=10.04$ Ω cm and $R_cW=12.72$ Ω cm, giving a ratio of 1.13. Removing the fixed 5 Ω cm leaves $rs$ unchanged but lowers $r$ from 1.27 to 0.77, and the ratio becomes 1.86. A shorter channel therefore need not show a larger overestimate.

A length series separates the channel from the contacts. At fixed overdrive,

$$R_{tot}W=\frac{L}{\mu Cu}+R_cW,\qquad \frac{d(R_{tot}W)}{dL}=\frac1{\mu Cu}.$$

The slope does not contain $R_c$, provided that all devices share the same contacts, mobility and threshold. Its inverse is $\mu Cu$, and the derivative of that inverse with respect to gate voltage is $\mu C$, so even the value of the common threshold is unnecessary. If mobility varies with gate voltage, this last derivative gives $d(\mu u)/du$ instead of $\mu$.

## The model beside a real device

The parameters lie in the rough regime of amorphous indium gallium zinc oxide transistors, for which a mobility near 10 cm²/Vs is typical. The large, strongly gated contact term was chosen to represent a barrier-limited contact; it is not representative of a good ohmic one. Real devices also break the assumption of constant mobility. If $\mu\propto u^\gamma$, then $-uR_{ch}'=(1+\gamma)R_{ch}$, and the ratio to the local mobility becomes $(1+\gamma+rs)/(1+r)^2$. For $\gamma=0.2$ and 10 cm²/Vs at 2 V, the ratio is already 1.20 without contacts and peaks at 1.478 with them. An inflated value alone therefore does not identify the contact as its cause.

Other corrections, introduced one at a time, also move the peak ratio of 1.384:

- Crowding under 1 µm contacts, with the gated term assigned to $\rho_c$, reduces it to 1.237.
- At $V_d=0.1$ V, with thermionic diode laws at both contacts, it rises to 1.505, or to about 1.48 if the drain barrier is gated by $u-V_d$ instead of $u$. The rise comes from the reverse-biased source barrier: ohmic contacts at the same $V_d$ give 1.361, a diode at the drain alone 1.299 and a diode at the source alone 1.518.
- At 350 K, with mobility, threshold and barrier heights held fixed, it falls to 1.009, because thermionic emission makes the gated resistance much smaller.

The last two numbers depend on the injection mechanism. For 1 µm contacts and an assumed effective mass of 0.34, thermionic emission, with slow diffusion through the barrier neglected, implies a barrier of 0.444 eV at threshold and 0.311 eV at the peak. Neglecting diffusion is doubtful here, because this mobility and mass give a mean free path of only about 0.4 nm, much shorter than the barrier. Including diffusion lowers both values by roughly 0.01 to 0.045 eV for fixed charge densities from $10^{19}$ down to $10^{17}$ cm⁻³, and crowding under the contact lowers the second by about 0.01 eV. For a depletion barrier the characteristic tunnelling energy is $(q\hbar/2)\sqrt{N/(m\varepsilon)}$, with $N$ the density of fixed charge in the barrier, $m$ the effective mass and $\varepsilon$ the semiconductor permittivity. Here $N$ is unknown. If it were as large as the density of accumulated electrons, about $10^{19}$ cm⁻³ for an assumed 5 nm layer, this energy would be 32 meV for an assumed relative permittivity of 10, above the thermal energy of 26 meV. Tunnelling could then matter, and the inferred barrier would be an effective parameter. The 350 K result is thus conditional on thermionic emission.

Averaged over the assumed 5 nm layer, the channel density is about twice the effective density of states, and higher near the interface, so the electrons are degenerate. The quantum capacitance of the two-dimensional density of states alone lowers the gate capacitance by about 2%, but the finite depth of the layer costs more. A uniform 5 nm layer of relative permittivity 10, with its charge centred 2.5 nm deep, adds about 3.5 µF/cm² in series, a loss of 10%. Self-consistent accumulation layers give about 5% (semiclassical) to 8% (quantized) at the peak, and the loss varies with gate voltage. A constant $C$ equal to the insulator value is therefore good only to this level. At 5 V overdrive the insulator field is 1.25 MV/cm, below the rough breakdown scale of a few MV/cm for HfO₂ films. With an assumed 2 eV barrier and tunnelling mass of 0.2, the tunnelling factor through the insulator is about $e^{-69}$, which is negligible; leakage through defects is not included. The numerical output lists the remaining values.

## Computed results

```
True mobility: 10.0 cm2/Vs
Insulator: permittivity 18, thickness 40 nm
Insulator capacitance: 0.3984 uF/cm2
Channel length 5 um, contact length 1 um
Gated contact part at u=0: 4000 ohm cm
Its voltage scale: 0.40 V; fixed part: 5.0 ohm cm
Temperature 300 K, thermal voltage 25.85 mV
u(V) RchW(ohm cm) RcW(ohm cm) r s mu_app mu_current(cm2/Vs)
1.0 125.49 333.34 2.656 2.463 5.64 2.73
1.5 83.66 99.07 1.184 3.561 10.93 4.58
2.0 62.74 31.95 0.509 4.218 13.82 6.63
2.5 50.20 12.72 0.253 3.794 12.48 7.98
3.0 41.83 7.21 0.172 2.301 10.16 8.53
5.0 25.10 5.01 0.200 0.037 7.00 8.33
Overestimation window: u = 1.410 to 3.041 V
Peak at u = 2.046 V: r = 0.473, s = 4.234
Peak: RchW = 61.34, RcW = 29.03 ohm cm
Peak apparent mobility: 13.84 cm2/Vs, ratio 1.384
Ceiling of ratio for this s: 1.386
Same point, contact frozen: 4.61 cm2/Vs
Same point, current-based: 6.79 cm2/Vs
False threshold shift from tangent: 1.042 V
Mobility from length series: 10.000 cm2/Vs
Peak ratio for L = 1 um: 1.137
Peak ratio for L = 5 um: 1.384
Peak ratio for L = 20 um: 1.244
Peak ratio for L = 100 um: 1.080
Largest s, crowding with constant resistivity: 0.500
Peak ratio with crowding in the example: 1.237
Peak ratio at drain voltage 0.1 V: 1.505
Mobility exponent 0.2: ratio without contacts 1.200
Mobility exponent 0.2: peak with contacts 1.478
Effective mass 0.34; barrier at u=0: 0.444 eV
Barrier lowering: 64.6 meV per V
Barrier at the peak: 0.311 eV
Peak ratio at 350 K (u from 0.5 V): 1.009
Insulator field at u = 5 V: 1.25 MV/cm
Insulator barrier 2.0 eV, tunnelling mass 0.2
Insulator tunnelling exponent: 69.1
Sheet density at peak: 5.09e+12 cm-2
Density in 5 nm: 1.02e+19 cm-3
Density / effective density of states: 2.05
Quantum capacitance 22.8 uF/cm2, charge loss 1.72 %
Contact tunnelling energy (permittivity 10): 32.1 meV
```
